# Why Equal Areal Mass Does Not Give Equal Ion Range: a numerical check

```python
"""
Result under test: equal areal mass of Si and SiO2 need not stop ions equally.
The projected range R obeys, for an infinite amorphous target,
  1 = sum_j n_j integral dsigma_j [R(E) - cos(phi) R(E-T)] + n S_e dR/dE.
E: ion energy; T: energy given to an atom; phi: laboratory deflection;
n_j: atomic density; S_e: electronic stopping cross section.
This equation is compared with explicit random collision histories.
A first-order formula uses sigma_tr = (M2/M1) S_n/(2E), where S_n is
the nuclear stopping cross section, M1 the ion mass, M2 the atom mass.
Internal units are Hartree atomic units; atomic masses are in u.
"""
import numpy as np
from types import SimpleNamespace
from scipy.constants import physical_constants as pc
from scipy.integrate import cumulative_trapezoid

HARTREE_EV = pc["Hartree energy in eV"][0]
BOHR_M = pc["Bohr radius"][0]
BOHR_NM = BOHR_M * 1e9
U_KG = pc["atomic mass constant"][0]
U_ME = U_KG / pc["electron mass"][0]
KEV = 1000.0 / HARTREE_EV
E_CUT = 30.0 / HARTREE_EV
B_MAX = 12.0
ELEMENT = {"B": (5, 10.81), "O": (8, 15.999), "Si": (14, 28.085),
           "P": (15, 30.974), "As": (33, 74.922)}


def universal_screening(x):
    return (0.1818*np.exp(-3.2*x) + 0.5099*np.exp(-0.9423*x)
            + 0.2802*np.exp(-0.4029*x) + 0.02817*np.exp(-0.2016*x))


def scattering_sin2(eps, b, screening=universal_screening):
    """Return sin^2(theta/2) by quadrature of the classical orbit."""
    eps, b = np.broadcast_arrays(eps, b)
    low = np.full(eps.shape, 1e-7)
    high = np.full(eps.shape, 80.0)
    for _ in range(70):
        middle = np.sqrt(low*high)
        inside = 1 - screening(middle)/(middle*eps) - (b/middle)**2 < 0
        low = np.where(inside, middle, low)
        high = np.where(inside, high, middle)
    closest = high
    nodes, weights = np.polynomial.legendre.leggauss(80)
    integral = np.zeros(eps.shape)
    for node, weight in zip(nodes, weights):
        angle = np.pi*(node + 1)/4
        x = closest/np.sin(angle)
        radial = 1 - screening(x)/(x*eps) - (b/x)**2
        integral += np.pi*weight/4*np.cos(angle)/np.sqrt(radial)
    return np.cos(b/closest*integral)**2


# Coulomb scattering has a known closed form and tests the orbit quadrature.
test_eps = np.array([0.1, 0.5, 2.0])[:, None]
test_b = np.array([0.1, 1.0, 5.0])[None, :]
coulomb = scattering_sin2(test_eps, test_b, lambda x: np.ones_like(x))
coulomb_error = np.max(np.abs(coulomb*(1 + 4*test_eps**2*test_b**2) - 1))
assert coulomb_error < 1e-6

LOG_EPS = np.linspace(np.log(1e-5), np.log(10.0), 121)
Q_GRID = np.linspace(0, 1, 121)
TABLE = np.log(np.maximum(scattering_sin2(
    np.exp(LOG_EPS)[:, None], B_MAX*Q_GRID[None, :]**2), 1e-30))
FLAT_TABLE = TABLE.ravel()


def lookup_sin2(eps, q):
    """Interpolate scattering; q = sqrt(impact parameter / cutoff)."""
    row = (np.log(eps) - LOG_EPS[0])/(LOG_EPS[1] - LOG_EPS[0])
    row = np.clip(row, 0, len(LOG_EPS) - 1.000001)
    column = np.clip(q*(len(Q_GRID) - 1), 0, len(Q_GRID) - 1.000001)
    i, j = row.astype(int), column.astype(int)
    fi, fj = row - i, column - j
    k = i*len(Q_GRID) + j
    value = ((1-fi)*((1-fj)*FLAT_TABLE[k] + fj*FLAT_TABLE[k+1])
             + fi*((1-fj)*FLAT_TABLE[k+len(Q_GRID)]
                   + fj*FLAT_TABLE[k+len(Q_GRID)+1]))
    return np.exp(value)


gl_nodes, gl_weights = np.polynomial.legendre.leggauss(200)
Q_NODE = (gl_nodes + 1)/2
Q_WEIGHT = 2*gl_weights*Q_NODE**3


def make_target(density, formula, ion="As", electronic=1.0,
                oxygen_electronic=1.0, screening=1.0, target_mass=1.0):
    """Build atomic scattering data; density is in g/cm^3."""
    z1, m1 = ELEMENT[ion]
    formula_mass = sum(ELEMENT[name][1]*count for name, count in formula)
    formula_density = density*1000*BOHR_M**3/U_KG/formula_mass
    target = []
    for name, count in formula:
        z2, real_mass = ELEMENT[name]
        m2 = real_mass*target_mass
        a = 0.8854*screening/(z1**0.23 + z2**0.23)
        ke = 8*np.pi*z1**(7/6)*z2/(z1**(2/3) + z2**(2/3))**1.5
        ke *= electronic*(oxygen_electronic if name == "O" else 1)
        target.append(SimpleNamespace(
            z1=z1, z2=z2, m1=m1, m2=m2, a=a, n=count*formula_density,
            mu=m2/m1, gamma=4*m1*m2/(m1+m2)**2,
            eps=a*m2/(m1+m2)/(z1*z2), area=np.pi*(B_MAX*a)**2,
            ke=ke*np.sqrt(2/(m1*U_ME))))
    return target


def lab_cosine(transfer, mu):
    return (1 - (1+mu)*transfer/2)/np.sqrt(1-transfer)


def cross_sections(atom, energy):
    """Return nuclear stopping, electronic stopping and transport section."""
    energy = np.atleast_1d(energy)
    transfer = atom.gamma*lookup_sin2(atom.eps*energy[:, None], Q_NODE[None, :])
    nuclear = atom.area*energy*(transfer @ Q_WEIGHT)
    electronic = atom.ke*np.sqrt(energy)
    transport = atom.area*((1-lab_cosine(transfer, atom.mu)) @ Q_WEIGHT)
    return nuclear, electronic, transport


def backward_range(target, energy, path=False, points=400):
    """Solve the backward equation, keeping finite energy transfers."""
    grid = np.geomspace(E_CUT, energy, points)
    matrix = np.zeros((points, points))
    diagonal = np.arange(points)
    rows = np.broadcast_to(diagonal[:, None], (points, len(Q_NODE)))
    electronic = np.zeros(points)
    for atom in target:
        transfer = atom.gamma*lookup_sin2(
            atom.eps*grid[:, None], Q_NODE[None, :])
        after = grid[:, None]*(1-transfer)
        cosine = 1.0 if path else lab_cosine(transfer, atom.mu)
        weight = atom.n*atom.area*Q_WEIGHT[None, :]*cosine*(after >= E_CUT)
        k = np.clip(np.searchsorted(grid, after, side="right")-1, 0, points-2)
        fraction = (after-grid[k])/(grid[k+1]-grid[k])
        matrix[diagonal, diagonal] += atom.n*atom.area
        np.add.at(matrix, (rows, k), -weight*(1-fraction))
        np.add.at(matrix, (rows, k+1), -weight*fraction)
        electronic += atom.n*atom.ke*np.sqrt(grid)
    slope = electronic[1:]/np.diff(grid)
    matrix[diagonal[1:], diagonal[1:]] += slope
    matrix[diagonal[1:], diagonal[:-1]] -= slope
    return np.linalg.solve(matrix, np.ones(points))[-1]*BOHR_NM


def first_order_range(target, energy):
    """Integrate the small-transfer projected-range formula."""
    grid = np.geomspace(E_CUT, energy, 1600)
    stopping, deflection = np.zeros_like(grid), np.zeros_like(grid)
    for atom in target:
        nuclear, electronic, _ = cross_sections(atom, grid)
        stopping += atom.n*(nuclear + electronic)
        deflection += atom.n*atom.mu*nuclear/(2*grid)
    exponent = cumulative_trapezoid(deflection/stopping, grid, initial=0)
    integrand = np.exp(exponent-exponent[-1])/stopping
    return np.trapezoid(integrand, grid)*BOHR_NM if hasattr(
        np, "trapezoid") else np.trapz(integrand, grid)*BOHR_NM


def simulate(target, energy, count, seed):
    """Follow independent ions through explicit random binary collisions."""
    rng = np.random.default_rng(seed)
    e = np.full(count, energy)
    direction = np.ones(count)
    depth, path = np.zeros(count), np.zeros(count)
    rates = np.array([atom.n*atom.area for atom in target])
    cumulative = np.cumsum(rates)/rates.sum()
    eps = np.array([atom.eps for atom in target])
    gamma = np.array([atom.gamma for atom in target])
    mass_ratio = np.array([atom.m1/atom.m2 for atom in target])
    electronic = sum(atom.n*atom.ke for atom in target)
    depths, paths = [], []
    while len(e):
        flight = rng.exponential(1/rates.sum(), len(e))
        depth += direction*flight
        path += flight
        e = np.maximum(e-flight*electronic*np.sqrt(e), 1e-12)
        kind = np.searchsorted(cumulative[:-1], rng.random(len(e)))
        s2 = lookup_sin2(eps[kind]*e, rng.random(len(e))**0.25)
        sin_cm = 2*np.sqrt(s2*np.maximum(1-s2, 0))
        forward = 1-2*s2 + mass_ratio[kind]
        length = np.hypot(forward, sin_cm)
        azimuth = np.cos(2*np.pi*rng.random(len(e)))
        direction = (direction*forward/length
                     + np.sqrt(np.maximum(1-direction**2, 0))
                     * sin_cm/length*azimuth)
        direction = np.clip(direction, -1, 1)
        e *= 1-gamma[kind]*s2
        alive = e >= E_CUT
        depths.append(depth[~alive])
        paths.append(path[~alive])
        e, direction = e[alive], direction[alive]
        depth, path = depth[alive], path[alive]
    return np.concatenate(depths)*BOHR_NM, np.concatenate(paths)*BOHR_NM


RHO_SI, RHO_OX = 2.33, 2.20
SI_FORMULA = (("Si", 1),)
OX_FORMULA = (("Si", 1), ("O", 2))
ENERGY_KEV, COUNT, MASK_NM, DOSE_CM2 = 100.0, 20000, 110.0, 1e15
energy = ENERGY_KEV*KEV
silicon = make_target(RHO_SI, SI_FORMULA)
oxide = make_target(RHO_OX, OX_FORMULA)

# The universal stopping expression is an external check on the quadrature.
fit_errors = []
for atom in oxide:
    energies = np.geomspace(3, 100, 12)*KEV
    measured = cross_sections(atom, energies)[0]
    eps = atom.eps*energies
    reduced = np.log(1+1.1383*eps)/(
        2*(eps+0.01321*eps**0.21226+0.19593*np.sqrt(eps)))
    formula = (4*np.pi*atom.a*atom.z1*atom.z2*atom.m1
               / (atom.m1+atom.m2)*reduced)
    fit_errors.extend(np.abs(measured/formula-1))
assert max(fit_errors) < 0.08

print(f"As energy: {ENERGY_KEV:.0f} keV; stopping cutoff: 30 eV")
print(f"Density Si, SiO2: {RHO_SI:.2f}, {RHO_OX:.2f} g/cm3")
print(f"Oxygen mass fraction in SiO2: "
      f"{2*ELEMENT['O'][1]/(ELEMENT['Si'][1]+2*ELEMENT['O'][1]):.4f}")
print(f"Largest Coulomb quadrature error: {coulomb_error:.1e}")
print(f"Largest universal-stopping fit difference: {100*max(fit_errors):.2f} %")
mass_conversion = HARTREE_EV*1e-6*(BOHR_M*100)**2/(U_KG*1e6)
for kev in (10, 100):
    for name, atom in zip(("Si", "O"), oxide):
        sn, se, _ = cross_sections(atom, kev*KEV)
        print(f"{name} at {kev} keV, nuclear/electronic stopping per mass: "
              f"{sn[0]/atom.m2*mass_conversion:.3f}/"
              f"{se[0]/atom.m2*mass_conversion:.3f} MeV cm2/mg")
for name, atom in zip(("Si", "O"), oxide):
    sn, _, transport = cross_sections(atom, energy)
    ratio = transport[0]/(atom.mu*sn[0]/(2*energy))
    assert 0.7 < ratio < 1.05
    print(f"{name} transport section / small-transfer value: {ratio:.4f}")

results = {}
for name, target, density, seed in (
        ("Si", silicon, RHO_SI, 731), ("SiO2", oxide, RHO_OX, 947)):
    depth, path = simulate(target, energy, COUNT, seed)
    rp, rpath = backward_range(target, energy), backward_range(
        target, energy, path=True)
    first = first_order_range(target, energy)
    depth_se = depth.std(ddof=1)/np.sqrt(COUNT)
    path_se = path.std(ddof=1)/np.sqrt(COUNT)
    # Four standard errors plus half a percent for the energy grid.
    assert abs(depth.mean()-rp) < 4*depth_se+0.005*rp
    assert abs(path.mean()-rpath) < 4*path_se+0.005*rpath
    # The first-order formula omits terms quadratic in energy transfer.
    assert abs(first/rp-1) < 0.10
    results[name] = (depth, depth_se, rp, rpath, density)
    print(f"{name} projected range, backward equation: {rp:.2f} nm")
    print(f"{name} projected range, simulation: "
          f"{depth.mean():.2f} +/- {depth_se:.2f} nm")
    print(f"{name} path, backward/simulation: {rpath:.2f}/{path.mean():.2f} nm")
    print(f"{name} first-order projected range: {first:.2f} nm")
    print(f"{name} depth straggle: {depth.std(ddof=1):.2f} nm; "
          f"projection factor: {rp/rpath:.4f}")

light = make_target(RHO_OX, OX_FORMULA, target_mass=0.1)
light_full = backward_range(light, energy)
light_error = first_order_range(light, energy)/light_full-1
assert abs(light_error) < 0.02
print(f"First-order error with target masses x0.1: {100*light_error:.2f} %")

si_depth, si_se, si_rp, si_path, _ = results["Si"]
ox_depth, ox_se, ox_rp, ox_path, _ = results["SiO2"]
rule = si_rp*RHO_SI/RHO_OX
range_ratio = ox_rp*RHO_OX/(si_rp*RHO_SI)
path_ratio = ox_path*RHO_OX/(si_path*RHO_SI)
areal_gap = ox_depth.mean()*RHO_OX-si_depth.mean()*RHO_SI
areal_error = np.hypot(ox_se*RHO_OX, si_se*RHO_SI)
assert abs(areal_gap) > 5*areal_error
print(f"Oxide range by mass rule: {rule:.2f} nm")
print(f"Mass-rule range error: {100*(rule/ox_rp-1):.2f} %")
print(f"Areal projected-range ratio SiO2/Si: {range_ratio:.4f}")
print(f"Areal path ratio SiO2/Si: {path_ratio:.4f}")
print(f"Projection-factor ratio SiO2/Si: {range_ratio/path_ratio:.4f}")
print(f"Areal range gap: {abs(areal_gap)/areal_error:.1f} standard errors")

equivalent = MASK_NM*RHO_OX/RHO_SI
through = np.mean(ox_depth > MASK_NM)
through_rule = np.mean(si_depth > equivalent)
through_se = np.sqrt(through*(1-through)/COUNT)
rule_se = np.sqrt(through_rule*(1-through_rule)/COUNT)
assert abs(through-through_rule) > 3*np.hypot(through_se, rule_se)
print(f"Mask: {MASK_NM:.0f} nm oxide; equal-mass Si: {equivalent:.2f} nm")
print(f"Fraction beyond mask depth in oxide: "
      f"{100*through:.2f} +/- {100*through_se:.2f} %")
print(f"Fraction inferred by mass rule: "
      f"{100*through_rule:.2f} +/- {100*rule_se:.2f} %")

for ion, kev in (("B", 30), ("P", 60)):
    r_si = backward_range(make_target(RHO_SI, SI_FORMULA, ion), kev*KEV)
    r_ox = backward_range(make_target(RHO_OX, OX_FORMULA, ion), kev*KEV)
    print(f"{ion} {kev} keV, Si/SiO2 range: {r_si:.2f}/{r_ox:.2f} nm; "
          f"rule error: {100*(r_si*RHO_SI/(r_ox*RHO_OX)-1):.2f} %")

variants = (("all electronic", "electronic", 0.7, 1.3),
            ("oxygen electronic", "oxygen_electronic", 0.8, 1.2),
            ("screening length", "screening", 0.9, 1.1))
for label, parameter, low, high in variants:
    ratios = []
    for factor in (low, high):
        options = {parameter: factor}
        r_si = backward_range(make_target(
            RHO_SI, SI_FORMULA, **options), energy)
        r_ox = backward_range(make_target(
            RHO_OX, OX_FORMULA, **options), energy)
        ratios.append(r_ox*RHO_OX/(r_si*RHO_SI))
    assert max(ratios) < 1
    print(f"Areal range ratio, {label} x{low}/x{high}: "
          f"{ratios[0]:.4f}/{ratios[1]:.4f}")

atom = silicon[0]
axis_spacing = 0.543/BOHR_NM
psi1 = np.sqrt(2*atom.z1*atom.z2/(energy*axis_spacing))
psi2 = np.sqrt(np.sqrt(3)*atom.a*psi1/(np.sqrt(2)*axis_spacing))
peak = DOSE_CM2/(np.sqrt(2*np.pi)*ox_depth.std(ddof=1)*1e-7)
oxide_density = sum(item.n for item in oxide)/(BOHR_M*100)**3
silicon_density = atom.n/(BOHR_M*100)**3
speed = np.sqrt(2*energy/(atom.m1*U_ME))
print(f"Estimated Si <100> channelling angle: {np.degrees(psi2):.2f} degrees")
print(f"At {DOSE_CM2:.0e} cm-2, Gaussian peak As/host atoms: "
      f"{100*peak/oxide_density:.3f} %")
print(f"Si recession per unit sputter yield: "
      f"{DOSE_CM2/silicon_density*1e7:.3f} nm")
print(f"Ending above surface plane, Si/SiO2: {100*np.mean(si_depth<0):.2f}/"
      f"{100*np.mean(ox_depth<0):.2f} %")
print(f"Ion speed / electronic-law limit: {speed/atom.z1**(2/3):.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
As energy: 100 keV; stopping cutoff: 30 eV
Density Si, SiO2: 2.33, 2.20 g/cm3
Oxygen mass fraction in SiO2: 0.5326
Largest Coulomb quadrature error: 1.7e-11
Largest universal-stopping fit difference: 0.82 %
Si at 10 keV, nuclear/electronic stopping per mass: 4.058/0.386 MeV cm2/mg
O at 10 keV, nuclear/electronic stopping per mass: 5.096/0.463 MeV cm2/mg
Si at 100 keV, nuclear/electronic stopping per mass: 5.182/1.220 MeV cm2/mg
O at 100 keV, nuclear/electronic stopping per mass: 6.138/1.464 MeV cm2/mg
Si transport section / small-transfer value: 0.8663
O transport section / small-transfer value: 0.7939
Si projected range, backward equation: 68.44 nm
Si projected range, simulation: 68.59 +/- 0.17 nm
Si path, backward/simulation: 78.11/78.18 nm
Si first-order projected range: 65.98 nm
Si depth straggle: 24.10 nm; projection factor: 0.8763
SiO2 projected range, backward equation: 67.48 nm
SiO2 projected range, simulation: 67.67 +/- 0.15 nm
SiO2 path, backward/simulation: 74.55/74.70 nm
SiO2 first-order projected range: 65.54 nm
SiO2 depth straggle: 21.30 nm; projection factor: 0.9052
First-order error with target masses x0.1: -0.10 %
Oxide range by mass rule: 72.49 nm
Mass-rule range error: 7.43 %
Areal projected-range ratio SiO2/Si: 0.9309
Areal path ratio SiO2/Si: 0.9012
Projection-factor ratio SiO2/Si: 1.0330
Areal range gap: 21.1 standard errors
Mask: 110 nm oxide; equal-mass Si: 103.86 nm
Fraction beyond mask depth in oxide: 3.06 +/- 0.12 %
Fraction inferred by mass rule: 7.99 +/- 0.19 %
B 30 keV, Si/SiO2 range: 130.69/126.66 nm; rule error: 9.27 %
P 60 keV, Si/SiO2 range: 85.38/83.08 nm; rule error: 8.85 %
Areal range ratio, all electronic x0.7/x1.3: 0.9314/0.9304
Areal range ratio, oxygen electronic x0.8/x1.2: 0.9446/0.9177
Areal range ratio, screening length x0.9/x1.1: 0.9301/0.9316
Estimated Si <100> channelling angle: 3.65 degrees
At 1e+15 cm-2, Gaussian peak As/host atoms: 0.283 %
Si recession per unit sputter yield: 0.200 nm
Ending above surface plane, Si/SiO2: 0.00/0.00 %
Ion speed / electronic-law limit: 0.0225
ALL CHECKS PASSED
```
